# Measuring the Kardar-Parisi-Zhang nonlinearity from the growth speed of tilted surfaces: verification in Python

```python
# Result under test: for the Kardar-Parisi-Zhang (KPZ) equation
#   h_t = F + nu h_xx + (lam/2) h_x^2 + noise,  <noise noise> = 2 D delta delta,
# an imposed mean slope m changes the mean growth speed by lam m^2/2.
# h: height, nu: smoothing, lam: nonlinearity, D: noise strength.
# The noise must be white in time; a static forcing is the counterexample.
# Model tests are dimensionless; the deposition example uses nm and minutes.
from itertools import combinations
import numpy as np
from scipy import constants as const


def drift(modes, wave, keep, slope, nu, lam):
    """KPZ drift of the periodic part, evaluated from the full local slope."""
    points = 2 * (len(wave) - 1)
    local = slope + np.fft.irfft(1j * wave * modes, points, norm="forward")
    square = np.fft.rfft(local**2, norm="forward")
    return -nu * wave**2 * modes + 0.5 * lam * keep * square


nu, lam, D = 1.0, 3.0, 1.0
print("KPZ tests, dimensionless: nu, lambda, D =", nu, lam, D)

# --- Shear identity, path by path, with a smooth time-dependent forcing ---
points, cutoff, length = 64, 20, 2 * np.pi
wave = np.arange(points // 2 + 1) * 2 * np.pi / length
keep = (np.arange(points // 2 + 1) <= cutoff).astype(float)
grid = np.arange(points) * length / points


def forced_path(slope, frame_speed, end=1.0, steps=1000):
    dt = end / steps
    modes = np.zeros(len(wave), complex)

    def rate(state, time):
        y = grid - frame_speed * time
        force = 1.3 * np.cos(y + 2 * time) + 0.8 * np.sin(2 * y - 3 * time)
        return (drift(state, wave, keep, slope, nu, lam)
                + keep * np.fft.rfft(force, norm="forward"))

    for step in range(steps):
        t = step * dt
        a = rate(modes, t)
        b = rate(modes + dt * a / 2, t + dt / 2)
        c = rate(modes + dt * b / 2, t + dt / 2)
        d = rate(modes + dt * c, t + dt)
        modes = modes + dt * (a + 2 * b + 2 * c + d) / 6
    return modes


path_slope = 0.7
tilted = forced_path(path_slope, 0.0)
untilted = forced_path(0.0, lam * path_slope)
mapped = untilted * np.exp(1j * wave * lam * path_slope)
mapped[0] += lam * path_slope**2 / 2
path_error = np.max(np.abs(tilted - mapped))
assert np.max(np.abs(tilted[1:])) > 0.05
assert path_error < 1e-6
print(f"shear identity, slope {path_slope}: largest mode error {path_error:.1e}")

# --- Stochastic growth from a flat start, independent noise per slope ---
points, cutoff, length, members = 32, 10, 20.0, 300
dt, record_times = 0.01, (1.0, 10.0, 20.0)
s_wave = np.arange(points // 2 + 1) * 2 * np.pi / length
s_keep = (np.arange(points // 2 + 1) <= cutoff).astype(float)
noise_filter = s_keep * np.sqrt(2 * D * dt * points / length)
noise_filter[0] = 0.0  # the uniform noise has zero mean and only adds scatter
rng = np.random.default_rng(2718)


def grow(slope):
    modes = np.zeros((members, len(s_wave)), complex)
    marks = [round(t / dt) for t in record_times]
    heights = []
    for step in range(1, marks[-1] + 1):
        kick = noise_filter * np.fft.rfft(
            rng.standard_normal((members, points)), norm="forward")
        first = drift(modes, s_wave, s_keep, slope, nu, lam)
        guess = modes + dt * first + kick
        second = drift(guess, s_wave, s_keep, slope, nu, lam)
        modes = modes + dt * (first + second) / 2 + kick
        if step in marks:
            heights.append(modes[:, 0].real.copy())
    return np.array(heights)


print(f"stochastic runs: L = {length}, positive modes = {cutoff}, "
      f"members = {members}")
flat = grow(0.0)
for slope in (0.5, 1.0):
    sloped = grow(slope)
    for i, t in enumerate(record_times):
        gain = sloped[i].mean() - flat[i].mean()
        error = np.sqrt((sloped[i].var(ddof=1) + flat[i].var(ddof=1)) / members)
        expected = lam * slope**2 * t / 2
        # five standard errors plus 0.3 percent for the finite time step
        assert abs(gain - expected) < 5 * error + 0.003 * expected
        print(f"  m={slope}, t={t:4.1f}: speed change {gain/t:.4f} "
              f"+- {error/t:.4f}, lambda m^2/2 = {expected/t:.4f}")
lam_measured, lam_error = 2 * gain / (t * slope**2), 2 * error / (t * slope**2)
assert lam_error < 0.02 * lam
print(f"  lambda from m=1, last time: {lam_measured:.3f} +- {lam_error:.3f}")
late = (flat[2] - flat[1]) / (record_times[2] - record_times[1])
late_error = late.std(ddof=1) / np.sqrt(members)
rough_speed = lam / 2 * D / nu * 2 * cutoff / length
assert abs(late.mean() - rough_speed) < 5 * late_error + 0.02 * rough_speed
print(f"  untilted late speed minus F: {late.mean():.4f} +- {late_error:.4f}, "
      f"Gaussian-slope formula {rough_speed:.4f}")


# --- Static forcing A cos(x): speed from the Cole-Hopf eigenvalue ---
def static_speed(slope, amplitude, size=25):
    n = np.arange(-size, size + 1)
    matrix = np.diag(nu * (1j * n + lam * slope / (2 * nu))**2)
    side = np.full(2 * size, lam * amplitude / (4 * nu))
    matrix = matrix + np.diag(side, 1) + np.diag(side, -1)
    return 2 * nu / lam * np.max(np.linalg.eigvals(matrix).real)


def apparent_lambda(amplitude, slope=0.02):
    return 2 * (static_speed(slope, amplitude)
                - static_speed(0.0, amplitude)) / slope**2


weak = 0.05
for slope in (0.0, 0.3, 1.0):
    excess = static_speed(slope, weak) - lam * slope**2 / 2
    formula = lam * weak**2 / 4 / (nu**2 + lam**2 * slope**2)
    assert abs(excess / formula - 1) < 0.01
weak_loss = 1 - apparent_lambda(weak) / lam
weak_formula = lam**2 * weak**2 / (2 * nu**4)
assert abs(weak_loss / weak_formula - 1) < 0.05
strong_ratio = apparent_lambda(1.0) / lam
assert strong_ratio < 0.5
print(f"static forcing, k=1, A={weak}: loss of apparent lambda "
      f"{100*weak_loss:.3f} %, formula {100*weak_formula:.3f} %")
print(f"static forcing, k=1, A=1: apparent/true lambda = {strong_ratio:.4f}")


# --- Single-step growth: local minima rise by 2 at unit rate on a ring ---
def single_step_ring(sites, ups):
    states = []
    for chosen in combinations(range(sites), ups):
        steps = [-1] * sites
        for place in chosen:
            steps[place] = 1
        states.append(tuple(steps))
    index = {state: i for i, state in enumerate(states)}
    generator = np.zeros((len(states), len(states)))
    minima = np.zeros(len(states))
    for state, i in index.items():
        for left in range(sites):
            right = (left + 1) % sites
            if state[left] == -1 and state[right] == 1:
                raised = list(state)
                raised[left], raised[right] = 1, -1
                generator[index[tuple(raised)], i] += 1
                generator[i, i] -= 1
                minima[i] += 1
    generator[-1] = 1.0
    target = np.zeros(len(states))
    target[-1] = 1.0
    weight = np.linalg.solve(generator, target)
    phase = np.exp(2j * np.pi * np.arange(sites) / sites)
    spectrum = np.abs(np.array(states) @ phase)**2 / sites
    return 2 * weight @ minima / sites, weight @ spectrum


def size_series(sizes, values):
    """Coefficients of 1, 1/L, 1/L^2, ... through all the points."""
    table = np.vander(1 / np.array(sizes, float), increasing=True)
    return np.linalg.solve(table, np.array(values))


sizes = (4, 6, 8, 10, 12)
level = {n: single_step_ring(n, n // 2) for n in sizes}
speed_series = size_series(sizes, [level[n][0] for n in sizes])
slope_noise = size_series(sizes, [level[n][1] for n in sizes])[0]
tilt_sizes = (4, 8, 12)
curvatures = [2 * (single_step_ring(n, n // 4)[0] - level[n][0]) / 0.5**2
              for n in tilt_sizes]
lam_ring = size_series(tilt_sizes, curvatures)[0]
predicted_shift = -lam_ring * slope_noise / 2
assert abs(lam_ring + 1) < 0.01          # extrapolation from three sizes
assert abs(speed_series[1] - predicted_shift) < 0.01
print(f"single-step model: speed at L=12, m=0: {level[12][0]:.5f}; "
      f"L to infinity: {speed_series[0]:.5f}")
print(f"  lambda from tilt 1/2: L=12 {curvatures[-1]:.4f}, "
      f"L to infinity {lam_ring:.4f}")
print(f"  slope spectrum D/nu: {slope_noise:.4f}")
print(f"  L*(v_L - v_inf): found {speed_series[1]:.4f}, "
      f"from tilt lambda {predicted_shift:.4f}")


# --- Flux on V-groove walls: direct arrival plus diffuse re-emission ---
def groove_speed(slope, sticking, nodes=100):
    """Vertical speed / normal speed on a flat wafer under equal gas flux."""
    if slope == 0:
        return 1.0
    tilt = np.arctan(slope)
    u, w = np.polynomial.legendre.leggauss(nodes)
    u, w = (u + 1) / 2, w / 2
    r, weight = u**2, 2 * u * w
    opening = np.pi - 2 * tilt
    a, b = r[:, None], r[None, :]
    distance = np.sqrt(a**2 + b**2 - 2 * a * b * np.cos(opening))
    exchange = np.sin(opening)**2 * a * b / (2 * distance**3) * weight
    direct = 1 - exchange.sum(axis=1)
    arrival = np.linalg.solve(np.eye(nodes) - (1 - sticking) * exchange, direct)
    return weight @ arrival / np.cos(tilt)


print("V-grooves, slope 0.1: lambda / normal speed, against 1 - sticking")
for sticking in (0.0, 0.05, 0.5, 1.0):
    ratio = 2 * (groove_speed(0.1, sticking) - 1) / 0.1**2
    assert abs(ratio - (1 - sticking)) < 0.005  # next term is of order m^2/4
    print(f"  sticking {sticking:.2f}: {ratio:.4f}, {1-sticking:.4f}")

# --- Worked example: SiO2 from TEOS, rough values (TEOS is wider than 0.5 nm) ---
normal_speed, minutes, sticking = 10.0, 60.0, 0.05
temperature, pressure_torr, activation_ev = 1000.0, 0.5, 1.9
facet_um, molecule_nm, density_g_cm3 = 10.0, 0.5, 2.2
molar_mass_g, rms_slope, patch_um2 = 60.08, 0.1, 1.0
print(f"example: normal speed {normal_speed} nm/min, time {minutes} min, "
      f"sticking {sticking}")
print(f"  T {temperature} K, p {pressure_torr} Torr, "
      f"activation {activation_ev} eV, facet {facet_um} um")
slopes = np.array([0.0, 0.1, 0.2, 0.3, 0.4])
speeds = normal_speed * np.array([groove_speed(m, sticking) for m in slopes])
for m, speed in zip(slopes, speeds):
    print(f"  slope {m:.1f}: vertical speed {speed:.4f} nm/min")
parabola = 2 * np.polyfit(slopes**2, speeds, 1)[0]
quartic = 2 * np.polyfit(slopes**2, speeds, 2)[1]
ideal = (1 - sticking) * normal_speed
assert abs(quartic - ideal) < 0.1   # sixth-order term left out of the fit
assert abs(quartic - ideal) < abs(parabola - ideal)
print(f"  lambda: parabolic fit {parabola:.3f}, with quartic term "
      f"{quartic:.3f}, (1-s)v_n {ideal:.3f} nm/min")
print(f"  lambda with quartic term: {quartic*1e-9/60:.3e} m/s")
extra = (speeds[2] - speeds[0]) * minutes
print(f"  extra height at slope 0.2 if the initial speeds persist: {extra:.2f} nm; "
      f"lambda=v_n parabola {normal_speed*0.2**2/2*minutes:.2f} nm")

# --- Some neglected effects; fine roughness is taken as independent of m ---
full = normal_speed * (np.sqrt(1 + 0.4**2) - 1)
simple = normal_speed * 0.4**2 / 2
print(f"  conformal, slope 0.4: full change {full:.4f}, "
      f"parabola {simple:.4f} nm/min")
x, w = np.polynomial.hermite_e.hermegauss(20)
w = w / w.sum()
sigma = rms_slope / np.sqrt(2)


def rough_average(m):
    values = np.sqrt(1 + (m + sigma * x[:, None])**2 + (sigma * x[None, :])**2)
    return w @ values @ w


rough_factor = (rough_average(0.01) - 2 * rough_average(0)
                + rough_average(-0.01)) / 0.01**2
assert abs(rough_factor - (1 - 2 * sigma**2)) < 0.001
print(f"  rms local slope {rms_slope}: lambda/v_n {rough_factor:.4f}, "
      f"formula {1-2*sigma**2:.4f}")
boltzmann_ev = const.k / const.e
rate_per_kelvin = np.exp(activation_ev / boltzmann_ev
                         * (1 / temperature - 1 / (temperature + 1))) - 1
thermal_error = 2 * normal_speed * rate_per_kelvin / 0.4**2
print(f"  1 K between facets: rate {100*rate_per_kelvin:.2f} %, "
      f"lambda error at slope 0.4 from the flat rate: {thermal_error:.2f} nm/min")
volume_nm3 = molar_mass_g / (density_g_cm3 * const.N_A) * 1e21
shot = np.sqrt(volume_nm3 * normal_speed / (patch_um2 * 1e6 * minutes))
print(f"  SiO2 unit volume {volume_nm3:.4f} nm^3; shot-noise speed error on "
      f"{patch_um2} um^2: {shot:.1e} nm/min")
pressure = pressure_torr * const.torr
free_path_um = 1e6 * const.k * temperature / (
    np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2 * pressure)
assert free_path_um > 5 * facet_um
print(f"  gas mean free path (diameter {molecule_nm} nm): {free_path_um:.0f} um")
print("finished without a failed check")
```

It prints:

```
KPZ tests, dimensionless: nu, lambda, D = 1.0 3.0 1.0
shear identity, slope 0.7: largest mode error 1.2e-12
stochastic runs: L = 20.0, positive modes = 10, members = 300
  m=0.5, t= 1.0: speed change 0.3996 +- 0.0151, lambda m^2/2 = 0.3750
  m=0.5, t=10.0: speed change 0.3763 +- 0.0096, lambda m^2/2 = 0.3750
  m=0.5, t=20.0: speed change 0.3686 +- 0.0075, lambda m^2/2 = 0.3750
  m=1.0, t= 1.0: speed change 1.5091 +- 0.0152, lambda m^2/2 = 1.5000
  m=1.0, t=10.0: speed change 1.5081 +- 0.0098, lambda m^2/2 = 1.5000
  m=1.0, t=20.0: speed change 1.5046 +- 0.0074, lambda m^2/2 = 1.5000
  lambda from m=1, last time: 3.009 +- 0.015
  untilted late speed minus F: 1.5118 +- 0.0075, Gaussian-slope formula 1.5000
static forcing, k=1, A=0.05: loss of apparent lambda 1.110 %, formula 1.125 %
static forcing, k=1, A=1: apparent/true lambda = 0.1179
single-step model: speed at L=12, m=0: 0.54545; L to infinity: 0.50005
  lambda from tilt 1/2: L=12 -1.0909, L to infinity -1.0043
  slope spectrum D/nu: 1.0001
  L*(v_L - v_inf): found 0.4981, from tilt lambda 0.5022
V-grooves, slope 0.1: lambda / normal speed, against 1 - sticking
  sticking 0.00: 0.9975, 1.0000
  sticking 0.05: 0.9474, 0.9500
  sticking 0.50: 0.4973, 0.5000
  sticking 1.00: -0.0000, 0.0000
example: normal speed 10.0 nm/min, time 60.0 min, sticking 0.05
  T 1000.0 K, p 0.5 Torr, activation 1.9 eV, facet 10.0 um
  slope 0.0: vertical speed 10.0000 nm/min
  slope 0.1: vertical speed 10.0474 nm/min
  slope 0.2: vertical speed 10.1879 nm/min
  slope 0.3: vertical speed 10.4172 nm/min
  slope 0.4: vertical speed 10.7285 nm/min
  lambda: parabolic fit 9.108, with quartic term 9.485, (1-s)v_n 9.500 nm/min
  lambda with quartic term: 1.581e-10 m/s
  extra height at slope 0.2 if the initial speeds persist: 11.28 nm; lambda=v_n parabola 12.00 nm
  conformal, slope 0.4: full change 0.7703, parabola 0.8000 nm/min
  rms local slope 0.1: lambda/v_n 0.9902, formula 0.9900
  1 K between facets: rate 2.23 %, lambda error at slope 0.4 from the flat rate: 2.78 nm/min
  SiO2 unit volume 0.0453 nm^3; shot-noise speed error on 1.0 um^2: 8.7e-05 nm/min
  gas mean free path (diameter 0.5 nm): 186 um
finished without a failed check
```
